**Kramers selection rule and the T⁹ Raman law: numerical tests**

For a J = 3/2 quartet with splitting Δ, coupled with strength G to the symmetric strain alone (the lattice rotation in a shear wave, which would change the coefficient but not the power of T, is left out), in a crystal of density ρ and sound speed v, the program tests 1/T₁ = (128π⁵/15) ħ²G⁴(kT/ħ)⁹/(ρ²v¹⁰Δ⁴). It asserts that time-even spin polynomials have no element between Kramers partners, while integer spins and time-odd operators do. The Raman flip amplitudes for J = 3/2 and J = 1 are extracted from exact diagonalization of the spin coupled to two quantized modes, and must agree with the second-order formulas within 0.5%. An explicit golden-rule sum over about 1.6 million box modes, with both time orders and all intermediate states, must reproduce the T⁹ law and the J = 1 T⁷ law within 3%. The output shows differences of 0.4% and 0.8% at 1 K, and exponents of 9.001 and 7.001. Further assertions cover the linear return of the flip amplitudes in a magnetic field tilted from the crystal axis, the directional average 2G⁴/9, the thermal integrals and the first correction in kT/Δ. For the model parameters at 4 K the full rate is 2.64 s⁻¹, about 180 times slower than without the cancellation.

## Numerical check

```python
# Result under test: a time-even operator V has no matrix element between
# Kramers partners, and the two time orders of a Raman flip of a Kramers
# doublet cancel to leading order, so that for a J=3/2 quartet coupled to
# the symmetric strain alone (lattice rotation left out)
#   1/T1 = (128 pi^5/15) hbar^2 G^4 (kT/hbar)^9 / (rho^2 v^10 Delta^4),
# whereas a non-Kramers J=1 doublet follows T^7.
# Delta: excited-level energy, G: spin-strain coupling, rho: mass density,
# v: sound speed, T: temperature, omega: phonon angular frequency.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import zeta, factorial

rng = np.random.default_rng(7)


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)], dtype=complex)


def quadratic_products(spin):
    prod = np.einsum('iab,jbc->ijac', spin, spin)
    return (prod + prod.transpose(1, 0, 2, 3)) / 2


def strain_operator(spin, e):
    return np.einsum('ij,ijab->ab', e, quadratic_products(spin))


def random_strain():
    a = rng.normal(size=(3, 3))
    return (a + a.T) / 2


# ---- selection rule on even-degree polynomials of the spin ----
def partner_element(j, odd=False):
    spin = spin_matrices(j)
    dim = len(spin[0])
    a, b, c = [strain_operator(spin, random_strain()) for _ in range(3)]
    op = a + b @ c + c @ b
    if odd:
        op = np.einsum('i,iab->ab', rng.normal(size=3), spin)
    psi = rng.normal(size=dim) + 1j * rng.normal(size=dim)
    psi /= np.linalg.norm(psi)
    partner = expm(-1j * np.pi * spin[1]) @ psi.conj()
    return abs(partner.conj() @ op @ psi) / np.linalg.norm(op)


kramers_max = max(partner_element(j) for j in (1.5, 2.5, 3.5) for _ in range(20))
integer_max = max(partner_element(j) for j in (1, 2) for _ in range(20))
odd_max = max(partner_element(1.5, odd=True) for _ in range(20))
assert kramers_max < 1e-13
assert integer_max > 0.01 and odd_max > 0.01

# ---- two level schemes, energies in units of Delta ----
spin32, spin1 = spin_matrices(1.5), spin_matrices(1)
H32 = (spin32[2] @ spin32[2] - 0.25 * np.eye(4)) / 2
H1 = np.eye(3) - spin1[2] @ spin1[2]
schemes = {'J=3/2': (spin32, H32, 1, 2), 'J=1': (spin1, H1, 0, 2)}


def two_mode_flip(H0, V, Vp, start, end, omega, lam):
    """Effective flip with one quantum moved from mode 1 to mode 2."""
    nb = 4
    lower = np.diag(np.sqrt(np.arange(1, nb)), 1)
    x, num, one = lower + lower.T, np.diag(np.arange(nb)), np.eye(nb)
    unit = np.eye(len(H0))

    def k3(a, b, c):
        return np.kron(a, np.kron(b, c))
    H = (k3(H0, one, one) + omega * (k3(unit, num, one) + k3(unit, one, num))
         + lam * (k3(V, x, one) + k3(Vp, one, x)))
    P = [s * nb**2 + q for s in (start, end) for q in (nb, 1)]
    energy, vec = np.linalg.eigh(H)
    chosen = np.argsort(np.sum(abs(vec[P])**2, axis=0))[-4:]
    left, _, right = np.linalg.svd(vec[np.ix_(P, chosen)])
    U = left @ right
    Heff = (U * energy[chosen]) @ U.conj().T
    return Heff[3, 0] / lam**2


strain_a = np.array([[0.3, 0.2, 0.7], [0.2, -0.5, 0.4], [0.7, 0.4, 0.1]])
strain_b = np.array([[0.6, -0.3, -0.2], [-0.3, 0.2, 0.8], [-0.2, 0.8, -0.4]])
flip_results = []
for name, (spin, H0, start, end) in schemes.items():
    V, Vp = strain_operator(spin, strain_a), strain_operator(spin, strain_b)
    excited = np.diag((np.diag(H0).real > 0.5).astype(float))
    S = (Vp @ excited @ V)[end, start]
    S_swapped = (V @ excited @ Vp)[end, start]
    sign = -1 if name == 'J=3/2' else 1
    assert abs(S) > 0.01 and abs(S_swapped - sign * S) < 1e-12
    for omega in (0.1, 0.2):
        exact = two_mode_flip(H0, V, Vp, start, end, omega, 3e-4)
        factor = omega if sign < 0 else 1.0
        formula = -2 * S * factor / (1 - omega**2)
        # tolerance covers fourth-order terms in the mode coupling
        assert abs(exact - formula) < 5e-3 * abs(formula)
        flip_results.append((name, omega, abs(exact), abs(formula)))

# ---- a tilted magnetic field restores the forbidden amplitudes linearly ----
def field_amplitudes(h):
    H = H32 + h * np.einsum('i,iab->ab', np.array([0.48, 0.6, 0.64]), spin32)
    energy, vec = np.linalg.eigh(H)
    V = vec.conj().T @ strain_operator(spin32, strain_a) @ vec
    Vp = vec.conj().T @ strain_operator(spin32, strain_b) @ vec
    static = sum((Vp[1, m] * V[m, 0] + V[1, m] * Vp[m, 0])
                 / (energy[m] - energy[0]) for m in (2, 3))
    return np.array([abs(V[1, 0]), abs(static)])


field_small, field_double = field_amplitudes(1e-4), field_amplitudes(2e-4)
field_ratio = field_double / field_small
assert np.all(field_small > 1e-7) and np.all(abs(field_ratio - 2) < 0.05)

# ---- worked parameters ----
Delta_K, G_K, debye_K = 400.0, 800.0, 200.0
rho, v = 3000.0, 3000.0
Delta, G = kB * Delta_K, kB * G_K

# ---- explicit phonon modes of a periodic box, sorted into shells ----
n_max, x_step = 50, 0.5
axis = np.arange(-n_max, n_max + 1)
points = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1).reshape(-1, 3)
radius = np.sqrt(np.sum(points**2, axis=1))
keep = (radius > 0) & (radius < n_max)
points, radius = points[keep], radius[keep]
order = np.argsort(radius)
points, radius = points[order], radius[order]
direction = points / radius[:, None]
trans1 = np.cross(direction, np.array([1.0, np.sqrt(2), np.sqrt(3)]))
trans1 /= np.linalg.norm(trans1, axis=1)[:, None]
trans2 = np.cross(direction, trans1)
edges = np.searchsorted(radius, np.arange(n_max + 1))
shell_moments = np.zeros((n_max, 9, 9))
for polarization in (direction, trans1, trans2):
    outer = polarization[:, :, None] * direction[:, None, :]
    e = ((outer + outer.transpose(0, 2, 1)) / 2).reshape(-1, 9)
    for b in range(n_max):
        part = e[edges[b]:edges[b + 1]]
        shell_moments[b] += part.T @ part


def coupling_map(spin, start, end):
    Q = quadratic_products(spin).reshape(9, len(spin[0]), len(spin[0]))
    return np.concatenate([Q[:, end, :].T, Q[:, :, start].T])


def mode_sum_rate(name, T):
    """Golden-rule 1/T1 with both time orders and all intermediate states."""
    spin, H0, start, end = schemes[name]
    level = np.diag(H0).real
    d = len(level)
    cmap = coupling_map(spin, start, end)
    box = 2 * np.pi * hbar * v / (x_step * kB * T)
    d_omega = 2 * np.pi * v / box
    total = 0.0
    for b in range(n_max):
        omega = (b + 0.5) * d_omega
        w = hbar * omega / Delta
        kernel = np.zeros((2 * d, 2 * d))
        kernel[:d, d:] = np.diag(1 / (level - w))
        kernel[d:, :d] = np.diag(1 / (level + w))
        R = cmap @ shell_moments[b] @ cmap.conj().T
        pair_sum = np.trace(kernel @ R @ kernel.T @ R.conj()).real
        strain_sq = hbar * (omega / v)**2 / (2 * rho * box**3 * omega)
        n = 1 / np.expm1(hbar * omega / (kB * T))
        total += n * (n + 1) * strain_sq**2 * pair_sum * G**4 / Delta**2
    return 2 * (2 * np.pi / hbar) * total / (hbar * d_omega)


def t9_law(T):
    return (128 * np.pi**5 / 15 * (hbar / (rho * v**5))**2 * (G / Delta)**4
            * (kB * T / hbar)**9)


def t7_law_spin1(T):
    return (G**4 / (36 * np.pi**3 * rho**2 * v**10 * Delta**2)
            * factorial(6) * zeta(6) * (kB * T / hbar)**7)


sum32, sum1 = mode_sum_rate('J=3/2', 1.0), mode_sum_rate('J=1', 1.0)
exponent32 = np.log2(sum32 / mode_sum_rate('J=3/2', 0.5))
exponent1 = np.log2(sum1 / mode_sum_rate('J=1', 0.5))
# tolerance covers the discreteness of the box modes
assert abs(sum32 / t9_law(1.0) - 1) < 0.03
assert abs(sum1 / t7_law_spin1(1.0) - 1) < 0.03
assert abs(exponent32 - 9) < 0.01 and abs(exponent1 - 7) < 0.01

mean_moment = shell_moments.sum(axis=0) / (3 * len(radius))
cmap = coupling_map(spin32, 1, 2)
R = cmap @ mean_moment @ cmap.conj().T
exc = [0, 3]
mean_S2 = np.sum(R[:4, :4][np.ix_(exc, exc)] * R[4:, 4:][np.ix_(exc, exc)]).real
assert abs(mean_S2 / (2 / 9) - 1) < 0.01


# ---- full thermal integral with the Debye cutoff ----
def thermal_integral(power, T, denominators=True):
    t = T / Delta_K

    def integrand(x):
        den = (1 - (t * x)**2)**2 if denominators else 1.0
        return x**power / (4 * np.sinh(x / 2)**2) / den
    top = debye_K / T
    cut = min(20.0, top)
    return (quad(integrand, 0, cut, epsrel=1e-11)[0]
            + quad(integrand, cut, top, epsrel=1e-9)[0])


def full_rate(T, cancelled=True):
    common = 2 * G**4 / (np.pi**3 * rho**2 * v**10 * Delta**2)
    if cancelled:
        return (common * (hbar / Delta)**2 * (kB * T / hbar)**9
                * thermal_integral(8, T))
    return common * (kB * T / hbar)**7 * thermal_integral(6, T)


J8 = thermal_integral(8, 1.0, False)
J6 = thermal_integral(6, 1.0, False)
assert abs(J8 / (factorial(8) * zeta(8)) - 1) < 1e-8
assert abs(J6 / (factorial(6) * zeta(6)) - 1) < 1e-8
t2 = 2.0 / Delta_K
correction = 1 + 180 * zeta(10) / zeta(8) * t2**2
assert abs(full_rate(2.0) / t9_law(2.0) - correction) < 1e-4
ratio_formula = 56 * zeta(8) / zeta(6) * t2**2
ratio_full = full_rate(2.0) / full_rate(2.0, False)
# tolerance covers the next order in kT/Delta
assert abs(ratio_full / ratio_formula - 1) < 0.01
peak_x = brentq(lambda x: x / np.tanh(x / 2) - 8, 1, 20)

# ---- one pair of shear waves, showing the two opposing amplitudes ----
shear_xz = np.array([[0, 0, 0.5], [0, 0, 0], [0.5, 0, 0]])
shear_diag = np.diag([0.5, -0.5, 0.0])
V, Vp = strain_operator(spin32, shear_xz), strain_operator(spin32, shear_diag)
S_first = sum(Vp[2, m] * V[m, 1] for m in exc).real
S_second = sum(V[2, m] * Vp[m, 1] for m in exc).real
w = 0.08
M_first, M_second = -S_first / (1 - w), -S_second / (1 + w)
assert abs(M_first + M_second + 2 * w * S_first / (1 - w**2)) < 1e-12

print(f"largest partner element, even V, half-integer J (relative): {kramers_max:.1e}")
print(f"largest partner element, even V, integer J (relative): {integer_max:.3f}")
print(f"largest partner element, odd operator, J=3/2 (relative): {odd_max:.3f}")
for name, omega, exact, formula in flip_results:
    print(f"{name}, hbar omega/Delta={omega:.1f}: |M| exact {exact:.5f}, "
          f"formula {formula:.5f} (G^2/Delta)")
print(f"field doubled: direct element grows by factor {field_ratio[0]:.4f}")
print(f"field doubled: static Raman amplitude grows by factor {field_ratio[1]:.4f}")
print(f"shear pair: S absorb first {S_first:.4f}, emit first {S_second:.4f} (G^2)")
print(f"shear pair, hbar omega/Delta = {w:.2f}: M absorb first {M_first:.5f} G^2/Delta")
print(f"shear pair: M emit first {M_second:.5f} G^2/Delta")
print(f"shear pair: M total {M_first + M_second:.5f} G^2/Delta")
print(f"mean |S|^2 from box modes: {mean_S2:.5f} G^4; formula 2/9 = {2/9:.5f} G^4")
print(f"box modes used: {3 * len(radius)}")
print(f"J=3/2 at 1 K: mode sum {sum32:.4e} 1/s, T^9 law {t9_law(1.0):.4e} 1/s")
print(f"J=1 at 1 K: mode sum {sum1:.4e} 1/s, T^7 law {t7_law_spin1(1.0):.4e} 1/s")
print(f"exponent from mode sum, 0.5 to 1 K: J=3/2 {exponent32:.4f}, J=1 {exponent1:.4f}")
print(f"integral with x^8: {J8:.3f}; integral with x^6: {J6:.4f}")
print(f"peak of the x^8 integrand: x = {peak_x:.3f}")
print(f"inputs: Delta/k = {Delta_K:.0f} K, G/k = {G_K:.0f} K, Debye = {debye_K:.0f} K")
print(f"inputs: rho = {rho:.0f} kg/m^3, v = {v:.0f} m/s")
print(f"hbar/(rho v^5) = {hbar / (rho * v**5):.4e} s^4")
print(f"128 pi^5/15 = {128 * np.pi**5 / 15:.2f}; (G/Delta)^4 = {(G / Delta)**4:.1f}")
print(f"kT/hbar at 4 K = {kB * 4 / hbar:.4e} 1/s")
for T in (2.0, 4.0, 8.0):
    step = 1e-3
    slope = (np.log(full_rate(T * np.exp(step)) / full_rate(T * np.exp(-step)))
             / (2 * step))
    full, uncancelled = full_rate(T), full_rate(T, False)
    print(f"T={T:.0f} K: 1/T1 from T^9 law {t9_law(T):.4e} 1/s, full {full:.4e} 1/s")
    print(f"T={T:.0f} K: T1 full {1 / full:.4e} s, local exponent {slope:.3f}")
    print(f"T={T:.0f} K: without cancellation {uncancelled:.4e} 1/s, "
          f"reduction factor {uncancelled / full:.1f}")
print(f"T=2 K: full/T^9 law {full_rate(2.0) / t9_law(2.0):.5f}, "
      f"first-correction formula {correction:.5f}")
print(f"T=2 K: cancelled/uncancelled {ratio_full:.6f}, "
      f"leading formula {ratio_formula:.6f}")
print("every check passed")
```

Running it gives:

```
largest partner element, even V, half-integer J (relative): 2.2e-16
largest partner element, even V, integer J (relative): 0.761
largest partner element, odd operator, J=3/2 (relative): 0.548
J=3/2, hbar omega/Delta=0.1: |M| exact 0.05588, formula 0.05588 (G^2/Delta)
J=3/2, hbar omega/Delta=0.2: |M| exact 0.11524, formula 0.11524 (G^2/Delta)
J=1, hbar omega/Delta=0.1: |M| exact 0.67154, formula 0.67155 (G^2/Delta)
J=1, hbar omega/Delta=0.2: |M| exact 0.69253, formula 0.69253 (G^2/Delta)
field doubled: direct element grows by factor 2.0000
field doubled: static Raman amplitude grows by factor 1.9995
shear pair: S absorb first 0.7500, emit first -0.7500 (G^2)
shear pair, hbar omega/Delta = 0.08: M absorb first -0.81522 G^2/Delta
shear pair: M emit first 0.69444 G^2/Delta
shear pair: M total -0.12077 G^2/Delta
mean |S|^2 from box modes: 0.22222 G^4; formula 2/9 = 0.22222 G^4
box modes used: 1569462
J=3/2 at 1 K: mode sum 9.8385e-06 1/s, T^9 law 9.8798e-06 1/s
J=1 at 1 K: mode sum 3.9390e-04 1/s, T^7 law 3.9724e-04 1/s
exponent from mode sum, 0.5 to 1 K: J=3/2 9.0012, J=1 7.0008
integral with x^8: 40484.399; integral with x^6: 732.4870
peak of the x^8 integrand: x = 7.995
inputs: Delta/k = 400 K, G/k = 800 K, Debye = 200 K
inputs: rho = 3000 kg/m^3, v = 3000 m/s
hbar/(rho v^5) = 1.4466e-55 s^4
128 pi^5/15 = 2611.37; (G/Delta)^4 = 16.0
kT/hbar at 4 K = 5.2368e+11 1/s
T=2 K: 1/T1 from T^9 law 5.0585e-03 1/s, full 5.0813e-03 1/s
T=2 K: T1 full 1.9680e+02 s, local exponent 9.009
T=2 K: without cancellation 3.6711e+00 1/s, reduction factor 722.5
T=4 K: 1/T1 from T^9 law 2.5899e+00 1/s, full 2.6374e+00 1/s
T=4 K: T1 full 3.7917e-01 s, local exponent 9.037
T=4 K: without cancellation 4.7385e+02 1/s, reduction factor 179.7
T=8 K: 1/T1 from T^9 law 1.3260e+03 1/s, full 1.4294e+03 1/s
T=8 K: T1 full 6.9959e-04 s, local exponent 9.156
T=8 K: without cancellation 6.2786e+04 1/s, reduction factor 43.9
T=2 K: full/T^9 law 1.00451, first-correction formula 1.00449
T=2 K: cancelled/uncancelled 0.001384, leading formula 0.001382
every check passed
```
